**Rf voltage share of a sheath above a quartz plate**

The program examines \(f=\varepsilon s/(\varepsilon s+d)\), the share of an rf voltage that falls across a sheath of mean width \(s\) above a plate of thickness \(d\) and relative permittivity \(\varepsilon\). It asserts agreement with a finite-volume solution of the layered Laplace equation, for the example, for two unequal pairs of layers and for a reactor with a second sheath. For \(s=d=5\) mm and \(\varepsilon=3.8\), both routes give 0.7917. The mean sheath drop from the Bessel-function formula is asserted against a time integration of surface charging at weak ion current, and both give 399.8 V. The Child-law width is asserted against a numerical integration of Poisson's equation, which returns 5.012 mm. Further assertions bound the shifts caused by a moving sheath edge in a uniform ion background, conduction currents and the plasma bulk; the output gives shares of 0.7791, 0.7894 and 0.7939. The sign of the first shift depends on the ion profile: if the ion density falls as the ions accelerate, the same mean width gives a share of about 0.80, slightly above the fixed-width value. At fixed ion current, the share is 0.669 at half the applied amplitude and 0.872 at double.

## Program and output

```python
# Result under test: an rf voltage across a dielectric plate and a vacuum-like
# sheath in series divides so that the sheath share is
#     f = eps*s / (eps*s + d)
# d, eps: plate thickness and relative permittivity; s: mean sheath width.
# V0: rf amplitude from electrode metal to plasma edge; Te: electron temperature
# in eV; D: mean (dc) voltage across the sheath. SI units inside the program.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ive

e, me, eps0, kB = const.e, const.m_e, const.epsilon_0, const.k
ion_mass = 39.948 * const.atomic_mass

d, s, eps = 5e-3, 5e-3, 3.8
V0, Te, frequency = 500.0, 3.0, 13.56e6
pressure_mTorr, gas_temperature = 3.0, 300.0
bulk_length, electron_collision_rate = 50e-3, 1e7
ion_cross_section = 1e-18
omega = 2 * math.pi * frequency


def sheath_share(width, plate, permittivity):
    return permittivity * width / (permittivity * width + plate)


def laplace_shares(thicknesses, permittivities, cells=80):
    """Solve d/dx(eps dphi/dx)=0 between phi=1 and phi=0; drop in each layer."""
    g = np.concatenate([np.full(cells, p * cells / t)
                        for t, p in zip(thicknesses, permittivities)])
    matrix = np.diag(g[:-1] + g[1:])
    matrix -= np.diag(g[1:-1], 1) + np.diag(g[1:-1], -1)
    source = np.zeros(len(g) - 1)
    source[0] = g[0]
    phi = np.concatenate([[1.0], np.linalg.solve(matrix, source), [0.0]])
    return -np.diff(phi[::cells])


# Voltage divider against the field equation, including unequal layers
f = sheath_share(s, d, eps)
f_laplace = laplace_shares([d, s], [eps, 1.0])[1]
assert abs(f - f_laplace) < 1e-9
for width, plate, permittivity in [(2e-3, 7e-3, 3.8), (9e-3, 1e-3, 9.0)]:
    numerical = laplace_shares([plate, width], [permittivity, 1.0])[1]
    assert abs(sheath_share(width, plate, permittivity) - numerical) < 1e-9

# Capacitance per area in atomic units, converted and compared with SI
a0 = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
au_cap_area = e**2 / (hartree * a0**2)
Cq = eps / (4 * math.pi * d / a0) * au_cap_area
Cs = 1 / (4 * math.pi * s / a0) * au_cap_area
assert abs(Cq / (eps0 * eps / d) - 1) < 1e-7
assert abs(Cs / (eps0 / s) - 1) < 1e-7
assert abs(Cq / (Cq + Cs) - f_laplace) < 1e-9
C_series = Cq * Cs / (Cq + Cs)
displacement_current = omega * C_series * V0

# Mean sheath drop from zero net dc current to the insulating surface
flux_ratio = math.sqrt(ion_mass / (2 * math.pi * me))
floating_drop = Te * math.log(flux_ratio)


def mean_drop(amplitude):
    x = amplitude / Te
    return floating_drop + Te * (x + math.log(ive(0, x)))


D = mean_drop(f * V0)
D_bare = mean_drop(V0)

# Collisionless Child law: ion current for which the sheath has width s
ion_speed_factor = math.sqrt(2 * e / ion_mass)
Ji = 4 / 9 * eps0 * ion_speed_factor * D**1.5 / s**2
edge_density = Ji / (e * math.sqrt(e * Te / ion_mass))

# Check the Child law by integrating Poisson's equation from the plasma edge
poisson_factor = Ji / (eps0 * ion_speed_factor)


def reaches_surface(x, y):
    return y[0] - D


reaches_surface.terminal = True
poisson = solve_ivp(lambda x, y: [y[1], poisson_factor / math.sqrt(y[0])],
                    [0, 4 * s], [1e-3, 0.0], events=reaches_surface,
                    rtol=1e-8, atol=1e-9)
assert len(poisson.t_events[0]) == 1
s_poisson = poisson.t_events[0][0]
# The small starting potential limits the agreement to a fraction of a percent
assert abs(s_poisson / s - 1) < 0.01


def surface_cycle(current, cycles):
    """Integrate surface charging; return dc drop, rf amplitude, phase."""
    rate = current / ((Cq + Cs) * omega)

    def slope(theta, y):
        electrons = flux_ratio * math.exp(min(y[0] / Te, 50.0))
        return [f * V0 * math.sin(theta) + rate * (1 - electrons)]

    last = 2 * math.pi * (cycles - 1 + np.arange(2000) / 2000)
    start = -D - f * V0 - 10.0
    run = solve_ivp(slope, [0, 2 * math.pi * cycles], [start], method="LSODA",
                    t_eval=last, rtol=1e-7, atol=1e-6, max_step=0.15)
    assert run.success
    phi = run.y[0]
    harmonic = 2 * np.mean(phi * np.exp(-1j * last))
    return -phi.mean(), abs(harmonic), math.degrees(np.angle(-harmonic))


# Weak current tests the bias formula; full current sizes the conduction error
D_weak, amplitude_weak, _ = surface_cycle(0.01 * Ji, 200)
assert abs(D_weak - D) < 0.5
D_full, amplitude_full, phase_full = surface_cycle(Ji, 40)
assert abs(D_full / D - 1) < 0.05
assert abs(amplitude_full / V0 - f) < 0.01

# Equal second sheath at the grounded electrode
f_two_sheaths = eps * s / (2 * eps * s + d)
assert abs(f_two_sheaths - laplace_shares([d, s, s], [eps, 1, 1])[1]) < 1e-9


# Sheath width follows the voltage when the ion current stays fixed
def width_at(voltage):
    def mismatch(width):
        drop = mean_drop(sheath_share(width, d, eps) * voltage)
        child = math.sqrt(4 / 9 * eps0 * ion_speed_factor * drop**1.5 / Ji)
        return child - width
    return brentq(mismatch, 1e-4, 5e-2)


s_half, s_double = width_at(V0 / 2), width_at(2 * V0)
f_half = sheath_share(s_half, d, eps)
f_double = sheath_share(s_double, d, eps)
assert f_half < f < f_double

# Moving sheath edge in a uniform ion background, same mean width
angles = 2 * math.pi * np.arange(4000) / 4000


def moving_width(area_scale):
    gap = d / eps
    return -gap + np.sqrt(gap**2 + 2 * area_scale * (1 - np.cos(angles)))


area_scale = brentq(lambda a: moving_width(a).mean() - s, 1e-7, 1e-3)
share_wave = moving_width(area_scale)**2 / (2 * area_scale)
f_moving = abs(2 * np.mean(share_wave * np.exp(-1j * angles)))
second_harmonic = abs(2 * np.mean(share_wave * np.exp(-2j * angles)))
uniform_density = eps0 * V0 / (e * area_scale)
assert abs(f_moving - f) < 0.03

# Bulk plasma in series, described by its complex rf permittivity
plasma_frequency_sq = edge_density * e**2 / (eps0 * me)
eps_bulk = 1 - plasma_frequency_sq / (omega * (omega - 1j * electron_collision_rate))
f_bulk = abs(s / (s + d / eps + bulk_length / eps_bulk))
assert abs(f_bulk - f) < 0.01

# Ion collisions, ion transit and electric field in the plate
gas_density = pressure_mTorr * 1e-3 * const.torr / (kB * gas_temperature)
ion_free_path = 1 / (gas_density * ion_cross_section)
transit_periods = 3 * s / (ion_speed_factor * math.sqrt(D)) * frequency
quartz_peak_field = (D + (1 - f) * V0) / d
assert transit_periods > 1

print(f"Quartz thickness: {d*1e3:.1f} mm")
print(f"Quartz relative permittivity: {eps:.1f}")
print(f"Mean sheath width: {s*1e3:.1f} mm")
print(f"Rf amplitude, metal to plasma edge: {V0:.0f} V")
print(f"Frequency: {frequency/1e6:.2f} MHz")
print(f"Electron temperature: {Te:.1f} eV")
print(f"Argon pressure: {pressure_mTorr:.1f} mTorr")
print(f"Gas temperature: {gas_temperature:.0f} K")
print(f"Vacuum gap equivalent to quartz: {d/eps*1e3:.3f} mm")
print(f"Quartz capacitance: {Cq*1e8:.4f} pF/cm2")
print(f"Sheath capacitance: {Cs*1e8:.4f} pF/cm2")
print(f"Series capacitance: {C_series*1e8:.4f} pF/cm2")
print(f"Sheath share, formula: {f:.4f}")
print(f"Sheath share, Laplace equation: {f_laplace:.4f}")
print(f"Quartz share: {1-f:.4f}")
print(f"Sheath rf amplitude: {f*V0:.1f} V")
print(f"Quartz rf amplitude: {(1-f)*V0:.1f} V")
print(f"Displacement current amplitude: {displacement_current*0.1:.2f} mA/cm2")
print(f"Floating drop without rf: {floating_drop:.1f} V")
print(f"Mean sheath drop with quartz: {D:.1f} V")
print(f"Mean ion energy with quartz, fixed-width sheath: {D:.0f} eV")
print(f"Mean ion energy, bare blocked electrode: {D_bare:.0f} eV")
print(f"Mean drop, weak-current integration: {D_weak:.1f} V")
print(f"Ion current for this sheath: {Ji*0.1:.3f} mA/cm2")
print(f"Ion / displacement current: {Ji/displacement_current:.3f}")
print(f"Plasma density at sheath edge: {edge_density*1e-6:.2e} cm^-3")
print(f"Width from Poisson integration: {s_poisson*1e3:.3f} mm")
print(f"Share with equal grounded sheath: {f_two_sheaths:.4f}")
print(f"Width at half rf voltage: {s_half*1e3:.2f} mm")
print(f"Share at half rf voltage: {f_half:.3f}")
print(f"Width at double rf voltage: {s_double*1e3:.2f} mm")
print(f"Share at double rf voltage: {f_double:.3f}")
print(f"Share with moving sheath edge, uniform ions: {f_moving:.4f}")
print(f"Second harmonic / applied amplitude, uniform ions: {second_harmonic:.4f}")
print(f"Ion density, moving-edge model: {uniform_density*1e-6:.2e} cm^-3")
print(f"Share with conduction currents: {amplitude_full/V0:.4f}")
print(f"Phase shift from conduction: {phase_full:.2f} degrees")
print(f"Mean drop with conduction currents: {D_full:.1f} V")
print(f"Bulk plasma length: {bulk_length*1e3:.0f} mm")
print(f"Electron collision rate: {electron_collision_rate:.1e} s^-1")
print(f"Share with bulk plasma: {f_bulk:.4f}")
print(f"Ion collision cross section: {ion_cross_section*1e4:.1e} cm2")
print(f"Ion mean free path: {ion_free_path*1e3:.1f} mm")
print(f"Ion transit time, fixed-width Child sheath: {transit_periods:.1f} rf periods")
print(f"Peak field in quartz, dc plus rf: {quartz_peak_field*1e-8:.5f} MV/cm")
print("success")
```

Running it gives:

```
Quartz thickness: 5.0 mm
Quartz relative permittivity: 3.8
Mean sheath width: 5.0 mm
Rf amplitude, metal to plasma edge: 500 V
Frequency: 13.56 MHz
Electron temperature: 3.0 eV
Argon pressure: 3.0 mTorr
Gas temperature: 300 K
Vacuum gap equivalent to quartz: 1.316 mm
Quartz capacitance: 0.6729 pF/cm2
Sheath capacitance: 0.1771 pF/cm2
Series capacitance: 0.1402 pF/cm2
Sheath share, formula: 0.7917
Sheath share, Laplace equation: 0.7917
Quartz share: 0.2083
Sheath rf amplitude: 395.8 V
Quartz rf amplitude: 104.2 V
Displacement current amplitude: 5.97 mA/cm2
Floating drop without rf: 14.0 V
Mean sheath drop with quartz: 399.8 V
Mean ion energy with quartz, fixed-width sheath: 400 eV
Mean ion energy, bare blocked electrode: 504 eV
Mean drop, weak-current integration: 399.8 V
Ion current for this sheath: 0.277 mA/cm2
Ion / displacement current: 0.046
Plasma density at sheath edge: 6.41e+09 cm^-3
Width from Poisson integration: 5.012 mm
Share with equal grounded sheath: 0.4419
Width at half rf voltage: 2.66 mm
Share at half rf voltage: 0.669
Width at double rf voltage: 9.00 mm
Share at double rf voltage: 0.872
Share with moving sheath edge, uniform ions: 0.7791
Second harmonic / applied amplitude, uniform ions: 0.0382
Ion density, moving-edge model: 1.21e+09 cm^-3
Share with conduction currents: 0.7894
Phase shift from conduction: 1.09 degrees
Mean drop with conduction currents: 394.6 V
Bulk plasma length: 50 mm
Electron collision rate: 1.0e+07 s^-1
Share with bulk plasma: 0.7939
Ion collision cross section: 1.0e-14 cm2
Ion mean free path: 10.4 mm
Ion transit time, fixed-width Child sheath: 4.6 rf periods
Peak field in quartz, dc plus rf: 0.00101 MV/cm
success
```
